**Bell's infinite parabola against a finite Eckart barrier**

The program tests Bell's tunnelling correction $Q=(u/2)/\sin(u/2)$, where $u=\hbar\omega/kT$, $\omega$ is the magnitude of the imaginary frequency and $T$ is the temperature. The correction diverges at $T_c=\hbar\omega/2\pi k$, which is 343.48 K for 1500 cm$^{-1}$. The program asserts that the closed form agrees with quadrature above $T_c$, and that the integral cut off at a floor grows with the depth of that floor at and below $T_c$. It compares the Eckart transmission formula with a Numerov solution of the Schrödinger equation, and the thermal averages of the two with each other. It also asserts the high-barrier limits and the approximate law $V_0(T/T_c)^2$ for the dominant tunnelling energy, where $V_0$ is the barrier height. For $V_0=0.50$ eV the output gives a finite Eckart correction of 7.165 at $T_c$ and 17.158 at 295 K. At 370 K Bell's value is 13.063 and the Eckart value 5.251. The last lines show how exothermicity, barrier height, tunnelling mass and the lowest reactant energies affect the Eckart result.

## Program and output

```python
"""
Result under test: the thermal tunnelling correction of an infinite inverted
parabola, Q = (u/2)/sin(u/2) with u = hbar*omega/(k*T), diverges when T falls
to Tc = hbar*omega/(2*pi*k). An Eckart barrier V0/cosh(x/a)^2 with the same
curvature at its top has a finite correction at Tc and below it.

Symbols: V0 barrier height (eV), quantum = hbar*omega (eV), T temperature (K),
E energy above the reactant floor (eV), P(E) transmission probability,
Q = integral of P(E)*exp((V0-E)/kT) dE/kT, alpha = T/Tc, x position (angstrom).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.special import expit, loggamma

WAVENUMBER = 1500.0          # 1/cm
V0 = 0.50                    # eV
DROP = 0.15                  # eV, exothermicity used to size asymmetry
T_EXPOSE, T_BAKE, T_HOT = 295.0, 370.0, 500.0

kB = const.k / const.e
quantum = const.h * const.c * WAVENUMBER * 100 / const.e
Tc = quantum / (2 * np.pi * kB)
mass = const.m_p + const.m_e
# 2m/hbar^2 in 1/(eV angstrom^2)
C = 2 * mass / const.hbar**2 * const.e * 1e-20
a = 2 * np.sqrt(V0 / C) / quantum


def bell_closed(T):
    half_u = quantum / (2 * kB * T)
    return half_u / np.sin(half_u)


def parabola_integral(alpha, depth):
    """Thermal integral over y = (V0-E)/kT from -40 up to a chosen depth."""
    y = np.linspace(-40.0, depth, 400001)
    return simpson(np.exp(y - np.logaddexp(0.0, alpha * y)), x=y)


def log_eckart(E, height, w):
    """Logarithm of the Eckart transmission formula, safe for high barriers."""
    A = 2 * np.pi * np.sqrt(height * E) / w
    B = 0.5 * np.pi * np.sqrt((4 * height / w)**2 - 1)
    log_sinh = A + np.log(-np.expm1(-2 * A))
    log_cosh = B + np.log1p(np.exp(-2 * B))
    return -np.logaddexp(0.0, 2 * (log_cosh - log_sinh))


def eckart_Q(height, w, T, top=None):
    """Thermal correction; top limits the energy range when a share is wanted."""
    upper = height + 40 * kB * T if top is None else top
    E = np.linspace(1e-12 * height, upper, 400001)
    f = np.exp(log_eckart(E, height, w) + (height - E) / (kB * T))
    return simpson(f, x=E) / (kB * T)


def solve_scattering(potential, half_range, steps, E):
    """Numerov solution from the product side; returns P and reflection R."""
    x = np.linspace(half_range, -half_range, steps + 1)
    h = x[0] - x[1]
    V = potential(x)
    k_right = np.sqrt(C * (E - V[0]))
    k_left = np.sqrt(C * (E - V[-1]))
    scale = C * h * h / 12
    before = np.ones(len(E), dtype=complex)
    now = np.exp(-1j * k_right * h)
    w_before = 1 + scale * (E - V[0])
    w_now = 1 + scale * (E - V[1])
    for i in range(2, steps + 1):
        w_next = 1 + scale * (E - V[i])
        after = ((12 - 10 * w_now) * now - w_before * before) / w_next
        before, now = now, after
        w_before, w_now = w_now, w_next
    phase = k_left * h
    incoming = (before - now * np.exp(-1j * phase)) / (2j * np.sin(phase))
    reflected = now - incoming
    P = k_right / k_left / np.abs(incoming)**2
    return P, np.abs(reflected / incoming)**2


def symmetric_barrier(x):
    return V0 / np.cosh(x / a)**2


# asymmetric Eckart barrier with the same forward height and curvature
b = (np.sqrt(V0) + np.sqrt(V0 + DROP))**2
s_top = 0.5 * (1 - DROP / b)
length = np.sqrt(4 * b * (s_top * (1 - s_top))**2 / C) / quantum
q_top = np.log(s_top / (1 - s_top))


def asymmetric_barrier(x):
    q = x / length + q_top
    return -DROP * expit(q) + b * expit(q) * expit(-q)


# both barriers have the stated height and imaginary frequency
for barrier in (symmetric_barrier, asymmetric_barrier):
    d = 1e-3
    curvature = (2 * barrier(0.0) - barrier(d) - barrier(-d)) / d**2
    assert abs(barrier(0.0) - V0) < 1e-10
    assert abs(np.sqrt(2 * curvature / C) / quantum - 1) < 1e-4

# Eckart transmission: wave equation against formula and Gamma functions
E_test = np.array([0.05, 0.15, 0.30, 0.45, 0.50, 0.60, 0.80])
P_wave, R_wave = solve_scattering(symmetric_barrier, 12 * a, 6000, E_test)
P_formula = np.exp(log_eckart(E_test, V0, quantum))
assert np.allclose(P_wave, P_formula, rtol=1e-4, atol=0)
assert np.max(np.abs(P_wave + R_wave - 1)) < 1e-5
ka = np.sqrt(C * E_test) * a
s = -0.5 + 0.5j * np.sqrt(4 * C * V0 * a * a - 1)
log_t = (loggamma(1 + s - 1j * ka) + loggamma(-s - 1j * ka)
         - loggamma(1 - 1j * ka) - loggamma(-1j * ka))
assert np.allclose(np.exp(2 * log_t.real), P_wave, rtol=1e-4, atol=0)

# parabola transmission: wave equation for a very high barrier near its top;
# the tolerance covers the remaining non-parabolic shape of order 1/height
high = 10.0
a_high = 2 * np.sqrt(high / C) / quantum
below = np.array([-0.10, -0.05, 0.0, 0.05, 0.10])
P_high, _ = solve_scattering(lambda x: high / np.cosh(x / a_high)**2,
                             9 * a_high, 40000, high - below)
P_parabola = 1 / (1 + np.exp(2 * np.pi * below / quantum))
assert np.allclose(P_high, P_parabola, rtol=0.03, atol=0)

# Bell closed form and its pole against quadrature
for T in (T_BAKE, T_HOT):
    al = T / Tc
    Q_quad = parabola_integral(al, 40 / (al - 1))
    assert abs(Q_quad / bell_closed(T) - 1) < 1e-5
near = parabola_integral(1.01, 4000.0)
assert abs(near * 0.01 - 1) < 1e-3

# parabola integral cut at a finite depth: growth with depth at Tc and below Tc
depth_c = V0 / (kB * Tc)
floored = parabola_integral(1.0, depth_c)
assert abs(floored - np.log1p(np.exp(depth_c))) < 1e-5
assert abs(parabola_integral(1.0, 200.) - parabola_integral(1.0, 100.)
           - 100) < 1e-4
al = T_EXPOSE / Tc
growth = np.log(parabola_integral(al, 200.) / parabola_integral(al, 100.))
assert abs(growth / 100 - (1 - al)) < 1e-4

# Eckart thermal correction: formula against the solved wave equation
nodes, weights = np.polynomial.legendre.leggauss(200)
E_max = V0 + 0.9
E_grid = 0.5 * E_max * (nodes + 1)
E_weight = 0.5 * E_max * weights
P_sym, _ = solve_scattering(symmetric_barrier, 12 * a, 6000, E_grid)
P_asym, _ = solve_scattering(asymmetric_barrier, 24 * length, 6000, E_grid)


def Q_from_wave(P, T):
    return np.sum(E_weight * P * np.exp((V0 - E_grid) / (kB * T))) / (kB * T)


for T in (T_EXPOSE, Tc, T_BAKE):
    Q = eckart_Q(V0, quantum, T)
    assert abs(Q_from_wave(P_sym, T) / Q - 1) < 1e-4
    assert 1 < Q < np.exp(V0 / (kB * T))

# high-barrier limits: Bell above Tc, square-root growth at Tc
gap = [abs(eckart_Q(v, quantum, T_HOT) / bell_closed(T_HOT) - 1)
       for v in (50.0, 500.0)]
assert gap[1] < 0.2 * gap[0] and gap[1] < 2e-3
# the relative correction to the square-root law falls as 1/sqrt(height)
root_gap = [abs(eckart_Q(r * quantum, quantum, Tc)
                / (np.pi * np.sqrt(2 * r)) - 1) for r in (1600., 6400.)]
assert root_gap[1] < root_gap[0] and root_gap[1] < 5e-3


def dominant_energy(T):
    E = np.linspace(1e-6, V0 + 0.2, 70001)
    return E[np.argmax(log_eckart(E, V0, quantum) - E / (kB * T))]


for T in (200.0, T_EXPOSE):
    assert abs(dominant_energy(T) - V0 * (T / Tc)**2) < 0.02

print(f"imaginary wavenumber            {WAVENUMBER:.0f} 1/cm")
print(f"hbar*omega                      {quantum:.5f} eV")
print(f"Boltzmann constant              {kB:.6e} eV/K")
print(f"Bell divergence temperature Tc  {Tc:.2f} K")
print(f"barrier height V0               {V0:.2f} eV")
print(f"V0/(hbar*omega)                 {V0 / quantum:.4f} (no unit)")
print(f"V0/(k*Tc)                       {depth_c:.3f} (no unit)")
print(f"Eckart length a, hydrogen mass  {a:.4f} angstrom")
for T in (T_EXPOSE, Tc, T_BAKE, T_HOT):
    print(f"Eckart Q at {T:.2f} K            "
          f"{eckart_Q(V0, quantum, T):.3f} (no unit)")
for T in (T_BAKE, T_HOT):
    print(f"Bell Q at {T:.2f} K              {bell_closed(T):.3f} (no unit)")
print(f"Bell Q at 1.01 Tc, quadrature   {near:.2f} (no unit)")
print(f"Bell closed form at {T_EXPOSE:.0f} K, void {bell_closed(T_EXPOSE):.3f}"
      " (no unit)")
print(f"energy-cut parabola Q at Tc     {floored:.3f} (no unit)")
print(f"upper bound exp(V0/kTc)         {np.exp(depth_c):.3e} (no unit)")
print(f"square-root law for Q at Tc     "
      f"{np.pi * np.sqrt(2 * V0 / quantum):.3f} (no unit)")
print(f"dominant energy at {T_EXPOSE:.0f} K        "
      f"{dominant_energy(T_EXPOSE):.3f} eV")
print(f"law V0*(T/Tc)^2 at {T_EXPOSE:.0f} K        "
      f"{V0 * (T_EXPOSE / Tc)**2:.3f} eV")
print(f"exothermicity for sizing        {DROP:.2f} eV")
for T in (T_EXPOSE, Tc, T_BAKE):
    print(f"At {T:.2f} K, Q without unit:")
    print(f"  exothermic barrier            {Q_from_wave(P_asym, T):.3f}")
    print(f"  barrier 0.10 eV lower         "
          f"{eckart_Q(V0 - 0.1, quantum, T):.3f}")
    print(f"  barrier 0.10 eV higher        "
          f"{eckart_Q(V0 + 0.1, quantum, T):.3f}")
    print(f"  mass 10% smaller, same V(x)   "
          f"{eckart_Q(V0, quantum / np.sqrt(0.9), T):.3f}")
    share = eckart_Q(V0, quantum, T, 0.20) / eckart_Q(V0, quantum, T)
    print(f"  share of Q from E < 0.20 eV   {100 * share:.3f} %")
print("every check passed")
```

Running it gives:

```
imaginary wavenumber            1500 1/cm
hbar*omega                      0.18598 eV
Boltzmann constant              8.617333e-05 eV/K
Bell divergence temperature Tc  343.48 K
barrier height V0               0.50 eV
V0/(hbar*omega)                 2.6885 (no unit)
V0/(k*Tc)                       16.892 (no unit)
Eckart length a, hydrogen mass  0.3463 angstrom
Eckart Q at 295.00 K            17.158 (no unit)
Eckart Q at 343.48 K            7.165 (no unit)
Eckart Q at 370.00 K            5.251 (no unit)
Eckart Q at 500.00 K            2.372 (no unit)
Bell Q at 370.00 K              13.063 (no unit)
Bell Q at 500.00 K              2.593 (no unit)
Bell Q at 1.01 Tc, quadrature   100.02 (no unit)
Bell closed form at 295 K, void -7.409 (no unit)
energy-cut parabola Q at Tc     16.892 (no unit)
upper bound exp(V0/kTc)         2.169e+07 (no unit)
square-root law for Q at Tc     7.285 (no unit)
dominant energy at 295 K        0.363 eV
law V0*(T/Tc)^2 at 295 K        0.369 eV
exothermicity for sizing        0.15 eV
At 295.00 K, Q without unit:
  exothermic barrier            19.026
  barrier 0.10 eV lower         13.886
  barrier 0.10 eV higher        20.730
  mass 10% smaller, same V(x)   23.936
  share of Q from E < 0.20 eV   6.846 %
At 343.48 K, Q without unit:
  exothermic barrier            7.506
  barrier 0.10 eV lower         6.483
  barrier 0.10 eV higher        7.795
  mass 10% smaller, same V(x)   9.019
  share of Q from E < 0.20 eV   2.194 %
At 370.00 K, Q without unit:
  exothermic barrier            5.416
  barrier 0.10 eV lower         4.903
  barrier 0.10 eV higher        5.556
  mass 10% smaller, same V(x)   6.364
  share of Q from E < 0.20 eV   1.245 %
every check passed
```
